\section*{Two Butler--Volmer electrodes in series: limits and scaling}

\subsection*{Premises and closed law}

Two metal electrodes exchange ions of charge $ze$ with one electrolyte at temperature $T$; $e$ is the elementary charge and $k$ Boltzmann's constant. Premises: steady state, transfer coefficient $1/2$, constant exchange currents $I_1\le I_2$, no emf, no electronic leakage, and no ohmic drop until a resistance is added below. Count both overpotentials $\eta_1,\eta_2$ positive along the current $I$, so that $V=\eta_1+\eta_2$. Define
\begin{equation}
V_0=\frac{2kT}{ze},\qquad a=\frac{\eta_1}{V_0},\qquad b=\frac{\eta_2}{V_0},\qquad w=a+b=\frac{V}{V_0}.
\end{equation}
Both electrodes carry the same Butler--Volmer current:
\begin{equation}\label{bv}
I=2I_1\sinh a=2I_2\sinh b .
\end{equation}
Insert this into the identity $\sinh^2w=\sinh^2a+\sinh^2b+2\sinh a\sinh b\cosh w$ and solve for $I$:
\begin{equation}\label{law}
I=\frac{2I_1I_2\sinh w}{\sqrt{I_1^2+I_2^2+2I_1I_2\cosh w}} .
\end{equation}
The law is odd in $V$: unequal electrodes do not rectify. Take $V>0$. For $I_1=I_2=I_0$ the root equals $2I_0\cosh(w/2)$, so
\begin{equation}\label{sym}
I=2I_0\sinh\frac{w}{2}=2I_0\sinh\frac{zeV}{4kT}.
\end{equation}

\subsection*{Dimensional analysis}

The five quantities $I,I_1,I_2,V,V_0$ carry two dimensions, current and voltage. Three groups remain: $I/I_1$, $w$ and $r=I_1/I_2\le1$. With $\delta=\ln(1/r)$ and $I_g=\sqrt{I_1I_2}$,
\begin{equation}\label{scaled}
I=\frac{2I_1\sinh w}{\sqrt{(1+r\mathrm{e}^{w})(1+r\mathrm{e}^{-w})}}
=\frac{\sqrt2\,I_g\sinh w}{\sqrt{\cosh\delta+\cosh w}} .
\end{equation}
At fixed $r$, every crossover voltage of this law scales as $T/z$. A common factor in both exchange currents rescales $I$ and moves no crossover.

\subsection*{Small and large voltage}

For $w\ll1$, expand $\sinh w$ and $\cosh w$:
\begin{equation}\label{small}
I=\frac{V}{R_0}\left[1+cw^2+O(w^4)\right],\qquad
R_0=\frac{kT}{ze}\left(\frac1{I_1}+\frac1{I_2}\right),\qquad
c=\frac16-\frac{r}{2(1+r)^2}.
\end{equation}
The two charge-transfer resistances add. The coefficient $c$ falls from $1/6$ at $r\to0$ to $1/24$ at $r=1$. The correction reaches a tolerance $\epsilon$ at $w=\sqrt{\epsilon/c}$, so symmetry doubles the linear range.

For $r\mathrm{e}^{w}\gg1$, expand \eqref{scaled} in $\mathrm{e}^{-w}$:
\begin{equation}\label{large}
I=I_g\,\mathrm{e}^{w/2}\left[1-\mathrm{e}^{-w}\cosh\delta+O(\mathrm{e}^{-2w}/r^2)\right].
\end{equation}
The prefactor is the geometric mean, and a decade of current costs $2V_0\ln10$. For equal electrodes the ratio of the exponential to the linear asymptote is $\mathrm{e}^{w/2}/w$. Its minimum, at $w=2$, defines their crossover: $V=4kT/(ze)$.

\subsection*{Weak and strong asymmetry}

For $\delta\ll1$ at fixed $I_g$, use $\cosh\delta\simeq1+\delta^2/2$:
\begin{equation}
I=2I_g\sinh\frac w2\left[1-\frac{\delta^2}{8\cosh^2(w/2)}+O(\delta^4)\right].
\end{equation}
Mismatch enters at second order, and its relative effect fades with bias.

For $r\cosh w\ll1$,
\begin{equation}
I=2I_1\sinh w\left[1-r\cosh w+O(r^2\cosh^2w)\right].
\end{equation}
The slower electrode controls the current. If also $\mathrm{e}^{-2w}\ll1$, then $I\simeq I_1\mathrm{e}^{w}$, and a decade costs $V_0\ln10$. This asymptote meets that of \eqref{large} at $w=\delta$. There \eqref{scaled} gives
\begin{equation}\label{cross}
V_\times=V_0\ln\frac{I_2}{I_1},\qquad
I_\times=I_2\,\frac{1-r^2}{\sqrt{2(1+r^2)}} .
\end{equation}
The logarithmic slope is
\begin{equation}
\frac{d\ln I}{dw}=\coth w-\frac{\sinh w}{2(\cosh\delta+\cosh w)} .
\end{equation}
At $w=\delta\gg1$ it tends to $3/4$, midway between the asymptotic slopes $1$ and $1/2$.

The voltage division explains the change of slope. Solving $r\sinh(w-b)=\sinh b$, from \eqref{bv}, gives
\begin{equation}
b=\frac12\ln\frac{1+r\mathrm{e}^{w}}{1+r\mathrm{e}^{-w}} .
\end{equation}
Well below the crossover $b\simeq r\sinh w\ll1$. Well above it $b\simeq(w-\delta)/2$: each electrode takes half of any added voltage.

\subsection*{Series resistance}

Add a constant resistance $R$ to the symmetric cell, with $V=wV_0$ now the total voltage. One new group appears, $\rho=R/R_0=RI_0/V_0$. With $y=I/(2I_0)$, adding $RI$ to the inverse of \eqref{sym} gives
\begin{equation}\label{ohm}
\frac w2=\operatorname{arsinh}y+\rho y .
\end{equation}
Iterate once at fixed $w$, in each limit:
\begin{equation}\label{ohmlim}
y\simeq\sinh\frac w2\left[1-\rho\cosh\frac w2\right]\quad(\rho\to0),\qquad
y\simeq\frac{w}{2\rho}\left[1-\frac1\rho\right]\quad(\rho\to\infty).
\end{equation}
Thus \eqref{sym} requires $\rho\cosh(w/2)\ll1$. The differential resistance of the electrodes is $R_0/\sqrt{1+y^2}$. For $\rho>1$ it is below $R$ at every bias. For $\rho<1$ it equals $R$ at
\begin{equation}\label{ohmcross}
I_R=2I_0\sqrt{\rho^{-2}-1},\qquad
V_R=2V_0\left[\operatorname{arcosh}\frac1\rho+\sqrt{1-\rho^2}\right].
\end{equation}
For a planar cell of area $A$, thickness $L$, ionic conductivity $\sigma$ and exchange current density $j_0$, put $I_0=j_0A$ and $R=L/(\sigma A)$. Then $\rho=L/L_*$ with $L_*=\sigma V_0/j_0$; the area cancels.

\subsection*{Ag/AgI/Ag at 300 K}

Take Ag$^+$ as the transferred ion, $z=1$. Then $V_0=51.7$ mV. The symmetric law crosses from linear to exponential at $103$ mV and tends to $238$ mV per decade.

Assume a model cell with $j_0=0.1$ A/cm$^2$, $\sigma=0.1$ S/m, $L=20$ nm and $A=1\ \mu\mathrm{m}^2$; the results that follow are the model's. They are $I_0=1$ nA, $R_0=51.7$ M$\Omega$, $R=200$ k$\Omega$, $L_*=5.17\ \mu$m and $\rho=0.00387$. Currents in nA:

\begin{center}
\begin{tabular}{ccccc}
$V$ (mV) & $I_0w$ & $I_0\mathrm{e}^{w/2}$ & closed law \eqref{sym} & with $R$, \eqref{ohm}\\
\hline
20 & $0.387$ & $1.21$ & $0.389$ & $0.388$\\
100 & $1.93$ & $2.63$ & $2.25$ & $2.24$\\
300 & $5.80$ & $18.2$ & $18.1$ & $17.5$\\
800 & $15.5$ & $2290$ & $2290$ & $651$
\end{tabular}
\end{center}

Choose $\epsilon=0.05$. The leading corrections in \eqref{small}, \eqref{large} and the first of \eqref{ohmlim} equal $\epsilon$ at, respectively,
\begin{equation}
V_0\sqrt{24\epsilon}=56.6\ \mathrm{mV},\quad
V_0\ln\frac1\epsilon=155\ \mathrm{mV},\quad
2V_0\operatorname{arcosh}\frac\epsilon\rho=336\ \mathrm{mV}.
\end{equation}
The last two voltages bound the exponential window. The ohmic crossover \eqref{ohmcross} lies higher, at $V_R=750$ mV and $I_R=517$ nA.

Finally set $R=0$, keep $I_2=I_0$, and shrink electrode 1 to an assumed area ratio $r=0.001$. By \eqref{cross}, the asymptotic slope changes from $119$ to $238$ mV per decade around $V_\times=357$ mV, where $I_\times=0.707$ nA.